# Stopping force on a fast charge from its induced field: a numerical check

```python
"""
Result under test (Hartree atomic units): a charge Z with velocity v in a
linear, isotropic medium feels the retarding force
  S = 2 Z^2/(pi v^2) Int_0^inf dk/k Int_0^(k v) dw w Im[-1/eps(k,w)].
k: wavenumber, w: frequency, eps: dielectric function, wp: plasma frequency,
kf: Fermi wavenumber. Functions called 'response' return 1/eps - 1.
All calculations use Z = 1 (a proton).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import digamma

pi = np.pi


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def pole_response(wp, beta2, gamma):
    """Damped oscillator for each k, with frequency squared Omega2."""
    def response(k, w):
        omega2 = wp**2 + beta2 * k**2 + k**4 / 4
        return wp**2 / (w * (w + 1j * gamma) - omega2)
    return response


def lindhard_chi0(k, w, kf):
    """Density response of free electrons, w in the upper half-plane."""
    def g(a):
        return a * kf + (kf**2 - a**2) / 2 * np.log((a + kf) / (a - kf))
    return (g(w / k - k / 2) - g(w / k + k / 2)) / (2 * pi**2 * k)


def gas_response(kf, local_field=False):
    """RPA electron gas; optionally with the Hubbard local-field factor."""
    def response(k, w):
        bare = 4 * pi / k**2 * lindhard_chi0(k, w, kf)
        factor = k**2 / (2 * (k**2 + kf**2)) if local_field else 0.0
        return bare / (1 - (1 - factor) * bare)
    return response


U, WU = gauss(0, 1, 80)
THETA, WTHETA = pi / 2 * U**3, 1.5 * pi * U**2 * WU


def loss_moment(response, k, top):
    """Int_0^top w Im[-1/eps] dw, evaluated on an arc in the upper plane."""
    k = np.atleast_1d(k)[:, None]
    w = np.atleast_1d(top)[:, None] * np.exp(1j * THETA)
    return np.real(w**2 * response(k, w)) @ WTHETA


def lowest_k(response, v, wp):
    """Wavenumber at which the plasmon frequency equals k v."""
    def eps(k):
        return np.real(1 / (1 + response(k, k * v * (1 + 1e-9j))))
    return brentq(eps, 0.5 * wp / v, 2 * wp / v, xtol=1e-13)


def stopping(response, v, edges):
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        x, wx = gauss(np.log(lo), np.log(hi), 60)
        k = np.exp(x)
        total += wx @ loss_moment(response, k, k * v)
    return 2 / (pi * v**2) * total


def gas_stopping(response, v, wp, kf):
    k1 = lowest_k(response, v, wp)
    return stopping(response, v,
                    [0.01 * k1, k1, 2 * (v - kf), 2 * (v + kf)])


# --- Test: force from the past trajectory against the loss formula ---
t_wp, t_beta2, t_gamma, t_v = 1.0, 0.3, 0.4, 2.0
medium = pole_response(t_wp, t_beta2, t_gamma)
panels = [gauss(a, b, 40) for a, b in
          [(0, .3), (.3, 1), (1, 3), (3, 5), (5, 12)]]
k_nodes = np.concatenate([p[0] for p in panels])
k_weights = np.concatenate([p[1] for p in panels])
tau = np.linspace(0, 80, 16001)
step = 0.003
phi_ahead = phi_behind = s_real_axis = 0.0
for k, wk in zip(k_nodes, k_weights):
    omega2 = t_wp**2 + t_beta2 * k**2 + k**4 / 4
    ringing = np.sqrt(omega2 - t_gamma**2 / 4)
    memory = -t_wp**2 * np.exp(-t_gamma * tau / 2) \
        * np.sin(ringing * tau) / ringing
    ahead = np.sinc(k * (t_v * tau + step) / pi)
    behind = np.sinc(k * (t_v * tau - step) / pi)
    phi_ahead += 2 / pi * wk * simpson(memory * ahead, x=tau)
    phi_behind += 2 / pi * wk * simpson(memory * behind, x=tau)
    peak = np.sqrt(omega2)
    marks = [peak] if peak < k * t_v else None
    inner = quad(lambda w: -w * np.imag(medium(k, w)), 0, k * t_v,
                 points=marks, limit=200)[0]
    s_real_axis += 2 / (pi * t_v**2) * wk * inner / k
s_trajectory = (phi_ahead - phi_behind) / (2 * step)
k1 = lowest_k(medium, t_v, t_wp)
s_arc = stopping(medium, t_v, [0.01 * k1, k1, 1, 3, 5, 40])
# finite step and time grid limit the first comparison; the upper k limit
# of the real-axis integral (12, against 40 for the arc) limits the second
assert abs(s_trajectory / s_real_axis - 1) < 1e-3
assert abs(s_arc / s_real_axis - 1) < 1e-4

# --- Example: valence electrons of lead ---
hartree = const.physical_constants['Hartree energy in eV'][0]
bohr_nm = const.physical_constants['atomic unit of length'][0] * 1e9
proton = const.physical_constants['proton-electron mass ratio'][0]
to_ev_nm = hartree / bohr_nm
lattice_nm, valence, z_lead, mass_lead_u = 0.495, 4, 82, 207.2
n_atom = 4 / (lattice_nm / bohr_nm)**3
density = valence * n_atom
kf = (3 * pi**2 * density)**(1 / 3)
wp = np.sqrt(4 * pi * density)
rpa = gas_response(kf)

# --- Test: Lindhard function against its momentum integral ---
p, wpn = gauss(0, kf, 60)
mu, wmu = gauss(-1, 1, 60)
kt, wt = 0.7, 0.5 + 0.3j
gap = kt**2 / 2 + kt * p[:, None] * mu
kernel = 1 / (wt - gap) - 1 / (wt + gap)
chi_def = (wpn * p**2) @ kernel @ wmu / (2 * pi**2)
assert abs(chi_def / lindhard_chi0(kt, wt, kf) - 1) < 1e-8


# --- Test: arc against real axis, and the sum rule ---
def gas_loss(w):
    return -w * np.imag(rpa(1.0, w + 1e-10j))


kink, edge = abs(kf - 0.5), kf + 0.5
part_direct = quad(gas_loss, 0, 0.7, points=[kink], limit=200)[0]
full_direct = quad(gas_loss, 0, edge, points=[kink], limit=200)[0]
part_arc = loss_moment(rpa, 1.0, 0.7)[0]
sum_rule = pi * wp**2 / 2
assert abs(part_arc / part_direct - 1) < 1e-4
assert abs(full_direct / sum_rule - 1) < 1e-4

# --- Stopping at three energies ---
energies = [0.5, 1.0, 2.0]
speeds = [np.sqrt(2 * e * 1e6 / hartree / proton) for e in energies]
forces = [gas_stopping(rpa, v, wp, kf) for v in speeds]
numbers = [s * v**2 / wp**2 for s, v in zip(forces, speeds)]
logs = [np.log(2 * v**2 / wp) for v in speeds]
gaps = [abs(a - b) for a, b in zip(numbers, logs)]
assert gaps[0] > gaps[1] > gaps[2] and gaps[2] < 0.02
v, s_main, number = speeds[1], forces[1], numbers[1]

# --- Test: closed logarithm of the undamped pole ---
beta2 = 0.6 * kf**2
sharp = pole_response(wp, beta2, 0.0)
u2 = v**2 - beta2
ratio = (u2 + np.sqrt(u2**2 - wp**2)) / wp
k_low = lowest_k(sharp, v, wp)
k_high = np.sqrt(2 * (u2 + np.sqrt(u2**2 - wp**2)))
pole_edges = [0.01 * k_low, k_low, k_high, 20 * v]
s_sharp = stopping(sharp, v, pole_edges)
s_closed = wp**2 / v**2 * np.log(ratio)
assert abs(s_sharp / s_closed - 1) < 5e-4

# --- Sizes of neglected effects at 1 MeV ---
width_ev = 3.0
broad = pole_response(wp, beta2, width_ev / hartree)
s_broad = stopping(broad, v, pole_edges)
s_local = gas_stopping(gas_response(kf, True), v, wp, kf)
mean_excitation_ev = 10.0 * z_lead
s_all = 4 * pi * n_atom * z_lead / v**2 \
    * np.log(2 * v**2 * hartree / mean_excitation_ev)
bloch = digamma(1.0) - np.real(digamma(1 + 1j / v))
mass_lead = mass_lead_u * const.atomic_mass / const.m_e
b_max, b_min = 0.885 * z_lead**(-1 / 3), z_lead / (proton * v**2)
s_nuclear = 4 * pi * n_atom * z_lead**2 / (mass_lead * v**2) \
    * np.log(b_max / b_min)
thermal = const.k * 300 / const.e / (kf**2 / 2 * hartree)

print("TEST MEDIUM (damped pole, atomic units)")
print(f"wp, beta^2, gamma, v: {t_wp}, {t_beta2}, {t_gamma}, {t_v}")
print(f"S from past trajectory: {s_trajectory:.6f} hartree/bohr")
print(f"S from loss formula, real axis: {s_real_axis:.6f} hartree/bohr")
print(f"S from loss formula, arc: {s_arc:.6f} hartree/bohr")
print("LEAD VALENCE ELECTRONS, RPA")
print(f"lattice constant (rough input): {lattice_nm} nm")
print(f"valence electrons per atom: {valence}")
print(f"valence density: {density / bohr_nm**3:.1f} nm^-3")
print(f"Fermi wavenumber: {kf:.4f} bohr^-1")
print(f"plasma frequency: {wp:.4f} hartree = {wp * hartree:.2f} eV")
print(f"frequency integral at k=1, direct: {full_direct:.5f} hartree^2")
print(f"sum rule pi wp^2/2: {sum_rule:.5f} hartree^2")
print(f"same integral cut at 0.7 hartree, direct: "
      f"{part_direct:.5f} hartree^2")
print(f"same integral cut at 0.7 hartree, arc: {part_arc:.5f} hartree^2")
for e, vv, s, a, b in zip(energies, speeds, forces, numbers, logs):
    print(f"E={e} MeV: v={vv:.3f} a.u., S={s * to_ev_nm:.2f} eV/nm, "
          f"S v^2/wp^2={a:.4f}, ln(2v^2/wp)={b:.4f}")
print(f"S at 1 MeV: {s_main:.5f} hartree/bohr")
print(f"induced field at the ion, 1 MeV: {s_main * to_ev_nm * 10:.0f} MV/cm")
print("UNDAMPED POLE AT 1 MeV")
print(f"k_minus: {k_low:.4f} bohr^-1")
print(f"k_plus: {k_high:.3f} bohr^-1")
print(f"S numerical: {s_sharp * to_ev_nm:.3f} eV/nm")
print(f"S closed logarithm: {s_closed * to_ev_nm:.3f} eV/nm")
print("NEGLECTED EFFECTS AT 1 MeV")
print(f"mean excitation energy, all electrons (rough): "
      f"{mean_excitation_ev:.0f} eV")
print(f"Bethe estimate, all electrons: {s_all * to_ev_nm:.0f} eV/nm")
print(f"all-electron estimate / valence S: {s_all / s_main:.1f}")
print(f"Hubbard local field, change of S: {100 * (s_local / s_main - 1):.3f} %")
print(f"plasmon width (rough input): {width_ev} eV")
print(f"plasmon width, change of pole-model S: "
      f"{100 * (s_broad / s_sharp - 1):.3f} %")
print(f"Bloch term, change of valence S: {100 * bloch / number:.2f} %")
print(f"valence Barkas parameter Z wp/v^3: {wp / v**3:.5f}")
print(f"nuclear stopping estimate: {s_nuclear * to_ev_nm:.3f} eV/nm")
print(f"(v/c)^2: {(v * const.fine_structure)**2:.5f}")
print(f"kT/Fermi energy at 300 K: {thermal:.5f}")
print(f"loss in 100 nm, valence: {s_main * to_ev_nm * 0.1:.2f} keV")
print(f"loss in 100 nm, all-electron estimate: "
      f"{s_all * to_ev_nm * 0.1:.1f} keV")
print("no test failed")
```

Running it gives:

```
TEST MEDIUM (damped pole, atomic units)
wp, beta^2, gamma, v: 1.0, 0.3, 0.4, 2.0
S from past trajectory: 0.427047 hartree/bohr
S from loss formula, real axis: 0.427048 hartree/bohr
S from loss formula, arc: 0.427050 hartree/bohr
LEAD VALENCE ELECTRONS, RPA
lattice constant (rough input): 0.495 nm
valence electrons per atom: 4
valence density: 131.9 nm^-3
Fermi wavenumber: 0.8334 bohr^-1
plasma frequency: 0.4956 hartree = 13.49 eV
frequency integral at k=1, direct: 0.38587 hartree^2
sum rule pi wp^2/2: 0.38587 hartree^2
same integral cut at 0.7 hartree, direct: 0.07260 hartree^2
same integral cut at 0.7 hartree, arc: 0.07260 hartree^2
E=0.5 MeV: v=4.474 a.u., S=27.58 eV/nm, S v^2/wp^2=4.3703, ln(2v^2/wp)=4.3915
E=1.0 MeV: v=6.327 a.u., S=16.01 eV/nm, S v^2/wp^2=5.0741, ln(2v^2/wp)=5.0847
E=2.0 MeV: v=8.947 a.u., S=9.11 eV/nm, S v^2/wp^2=5.7726, ln(2v^2/wp)=5.7778
S at 1 MeV: 0.03114 hartree/bohr
induced field at the ion, 1 MeV: 160 MV/cm
UNDAMPED POLE AT 1 MeV
k_minus: 0.0788 bohr^-1
k_plus: 12.587 bohr^-1
S numerical: 16.013 eV/nm
S closed logarithm: 16.013 eV/nm
NEGLECTED EFFECTS AT 1 MeV
mean excitation energy, all electrons (rough): 820 eV
Bethe estimate, all electrons: 63 eV/nm
all-electron estimate / valence S: 3.9
Hubbard local field, change of S: 0.044 %
plasmon width (rough input): 3.0 eV
plasmon width, change of pole-model S: -3.216 %
Bloch term, change of valence S: -0.58 %
valence Barkas parameter Z wp/v^3: 0.00196
nuclear stopping estimate: 0.073 eV/nm
(v/c)^2: 0.00213
kT/Fermi energy at 300 K: 0.00274
loss in 100 nm, valence: 1.60 keV
loss in 100 nm, all-electron estimate: 6.3 keV
no test failed
```
